# Zero-Bias Conductance of a Normal-Insulator-Superconductor Contact at Low Temperature: verification in Python

```python
"""
Zero-bias conductance of a normal-insulator-superconductor tunnel contact.
Result under test, with x = gap/(k T) and g = G(0)/G_normal:
    g = 2 x sum_n (-1)^(n+1) n K1(n x)
      -> sqrt(2 pi x) exp(-x) [1 + 3/(8x) - 15/(128x^2) + ...]   for large x.
K1 is the modified Bessel function.  Inside the functions energies are in units
of the zero-temperature gap, unless a name carries another unit.
The independent road sums the tunnel current over numerically diagonalized
Bogoliubov states and differentiates it with respect to voltage.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import kv


def series_conductance(x):
    n = np.arange(1, 61)
    return 2 * x * np.sum((-1.0) ** (n + 1) * n * kv(1, n * x))


def leading_conductance(x):
    return np.sqrt(2 * np.pi * x) * np.exp(-x)


def microscopic_conductance(x, bias=0.0, gap=1.0):
    """dI/dV from a sum over Bogoliubov eigenstates; bias is eV/gap."""
    xi_max = np.sqrt((1 + 45 / x) ** 2 - 1)
    xi = np.linspace(-xi_max, xi_max, 4001)
    matrices = np.zeros((xi.size, 2, 2))
    matrices[:, 0, 0] = xi
    matrices[:, 1, 1] = -xi
    matrices[:, 0, 1] = matrices[:, 1, 0] = gap
    energy, vectors = np.linalg.eigh(matrices)
    electron_weight = vectors[:, 0, :] ** 2

    def current(v):
        # f(E-v)-f(E), written without subtraction of nearly equal numbers
        difference = np.sinh(x * v / 2) / (
            2 * np.cosh(x * (energy - v) / 2) * np.cosh(x * energy / 2))
        return np.sum(electron_weight * difference) * (xi[1] - xi[0])

    dv = 1e-3 / x
    return (current(bias + dv) - current(bias - dv)) / (2 * dv)


# Normal-state limit, Bessel series, rigorous bracket, expansion coefficients
assert abs(microscopic_conductance(8.0, gap=0.0) - 1) < 1e-5
for x in (3.0, 5.0, 10.0, 20.0, 40.0):
    direct = microscopic_conductance(x)
    assert abs(direct / series_conductance(x) - 1) < 2e-6
    ratio = direct / leading_conductance(x)
    lower = 1 - np.sqrt(2) * np.exp(-x) * (1 + 3 / (16 * x))
    assert lower < ratio < 1 + 3 / (8 * x)
ratio40 = microscopic_conductance(40.0) / leading_conductance(40.0)
assert abs((ratio40 - 1) * 40 - 3 / 8) < 0.005
assert abs((ratio40 - 1 - 3 / 320) * 1600 + 15 / 128) < 0.005


def edge_integral(x, p):
    """exp(x)*g for a density of states (E-1)^(-p) above the gap."""
    def smooth(s):
        return 2 * x * np.exp(-x * s) / (1 + np.exp(-x * (1 + s))) ** 2
    return quad(smooth, 0, 45 / x, weight='alg', wvar=(-p, 0), limit=200)[0]


# The power of the prefactor follows the power of the edge singularity
edge_slopes = {}
for p in (0.0, 0.25, 0.5):
    edge_slopes[p] = np.log(edge_integral(40, p) / edge_integral(20, p)) / np.log(2)
    assert abs(edge_slopes[p] - p) < 1e-4
assert abs(edge_integral(20, 0.0) - 2) < 1e-6


def gap_ratio(x0):
    """gap(T)/gap(0) from the weak-coupling gap equation, cutoff 100 gap(0)."""
    def mismatch(d):
        top = np.arcsinh(100 / d)
        value = quad(lambda t: np.tanh(x0 * d * np.cosh(t) / 2), 0, top,
                     epsabs=1e-12, epsrel=1e-12, limit=200)[0]
        return value - np.arcsinh(100)
    return brentq(mismatch, 0.5, 1.0, xtol=1e-13)


def broadened_conductance(x, gamma):
    """Zero-bias conductance with Dynes broadening gamma = Gamma/gap."""
    def integrand(energy):
        z = complex(energy, gamma)
        density = (z / np.sqrt(z * z - 1)).real
        return 2 * density * x / (4 * np.cosh(x * energy / 2) ** 2)
    edges = [0, 0.5, 0.9, 0.99, 0.999, 1 - gamma, 1, 1 + gamma,
             1.001, 1.01, 1.1, 1.5, 1 + 45 / x]
    return sum(quad(integrand, a, b, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def andreev_probability(z):
    """Andreev reflection at zero energy by matching waves at a delta barrier."""
    r = -1j  # ratio of hole to electron amplitude in the gap centre
    # unknowns: Andreev a, normal b, transmitted c and d
    system = np.array([[0, 1, -1, -r],
                       [1, 0, -r, -1],
                       [0, 1j - 2 * z, 1j, -1j * r],
                       [-1j - 2 * z, 0, 1j * r, -1j]], dtype=complex)
    source = np.array([-1, 0, 1j + 2 * z, 0], dtype=complex)
    return abs(np.linalg.solve(system, source)[0]) ** 2


for z in (0.5, 1.5, 10.0):
    tau = 1 / (1 + z * z)
    assert abs(andreev_probability(z) / (tau / (2 - tau)) ** 2 - 1) < 1e-8

# Example: copper / aluminium oxide / aluminium, rough typical values
k_mev = const.k / const.e * 1e3
gap_mev, temperature, r_normal, area_um2 = 0.20, 0.30, 2000.0, 1.0
gamma, sheet_ohm, capacitance_ff = 1e-4, 0.2, 50.0
bias_uv, fermi_k_nm, barrier_ev, barrier_nm = 5.0, 13.6, 2.0, 1.0
x = gap_mev / (k_mev * temperature)
g = series_conductance(x)
lead = leading_conductance(x)
corrected = lead * (1 + 3 / (8 * x))

step = 1e-4
apparent = -(np.log(series_conductance(x + step))
             - np.log(series_conductance(x - step))) / (2 * step)
assert abs(apparent - (1 - 1 / (2 * x) + 3 / (8 * x * x))) < 3e-3
false_temperature = gap_mev / (k_mev * -np.log(g))

reduction = 1 - gap_ratio(x)
assert abs(reduction / (np.sqrt(2 * np.pi / x) * np.exp(-x)) - 1) < 0.03
assert abs(broadened_conductance(40.0, gamma) / gamma - 1) < 0.01
broadening_excess = broadened_conductance(x, gamma) - g

bias = bias_uv * 1e-3 / gap_mev
bias_factor = microscopic_conductance(x, bias) / microscopic_conductance(x)
assert abs(bias_factor / np.cosh(x * bias) - 1) < 2e-3

channels = fermi_k_nm ** 2 * area_um2 * 1e6 / (4 * np.pi)
transmission = const.h / (2 * const.e ** 2) / (r_normal * channels)
ballistic_andreev = 2 * transmission / (2 - transmission) ** 2
diffusive_andreev = sheet_ohm / r_normal
charging_uev = const.e / (2 * capacitance_ff * 1e-15) * 1e6
kappa_nm = np.sqrt(2 * const.m_e * barrier_ev * const.e) / const.hbar * 1e-9
transmission_change = kappa_nm * barrier_nm / barrier_ev * gap_mev * 1e-3
floor = gamma + diffusive_andreev
x_cross = brentq(lambda y: np.log(series_conductance(y) / floor), 3, 40)
t_cross = gap_mev / (k_mev * x_cross)
gap_error = series_conductance(1.01 * x) / g - 1
t_error = series_conductance(x * temperature / (temperature + 1e-3)) / g - 1

print("TESTS OF THE LAW")
for y in (5.0, 10.0, 20.0, 40.0):
    print(f"x={y:4.0f}: state sum/leading law = "
          f"{microscopic_conductance(y) / leading_conductance(y):.6f}")
for p, slope in edge_slopes.items():
    print(f"edge exponent p={p:.2f}: prefactor power = {slope:.4f}")
print("INPUTS (rough typical values)")
print(f"gap = {gap_mev:.2f} meV; temperature = {temperature:.2f} K")
print(f"normal resistance = {r_normal:.0f} ohm; area = {area_um2:.1f} um2")
print(f"Dynes Gamma/gap = {gamma:.1e}; Cu sheet resistance = {sheet_ohm:.1f} ohm")
print(f"capacitance = {capacitance_ff:.0f} fF; bias = {bias_uv:.1f} uV")
print(f"Fermi wavenumber = {fermi_k_nm:.1f} 1/nm")
print(f"barrier height = {barrier_ev:.1f} eV; thickness = {barrier_nm:.1f} nm")
print("MAIN EXAMPLE")
print(f"kT = {k_mev * temperature * 1e3:.3f} ueV; x = {x:.4f}")
print(f"exp(-x) = {np.exp(-x):.4e}; sqrt(2 pi x) = {np.sqrt(2*np.pi*x):.4f}")
print(f"G(0)/GN: full = {g:.4e}; leading = {lead:.4e}")
print(f"G(0)/GN with 3/(8x) correction = {corrected:.4e}")
print(f"leading-law error = {100 * (lead / g - 1):.2f} %")
print(f"full G(0) = {g / r_normal * 1e6:.4f} uS")
print(f"zero-bias resistance = {r_normal / g / 1e6:.4f} Mohm")
print(f"step-edge G(0)/GN = {2 / (np.exp(x) + 1):.4e}")
print(f"BCS/step-edge ratio = {g * (np.exp(x) + 1) / 2:.3f}")
print(f"apparent Arrhenius gap = {apparent * gap_mev:.4f} meV")
print(f"temperature inferred without prefactor = {false_temperature:.4f} K")
print("TABLE: T(K), x, full G/GN, leading/full, gap-reduction effect(%)")
for t in (0.20, 0.25, 0.30, 0.40, 0.50):
    y = gap_mev / (k_mev * t)
    full = series_conductance(y)
    effect = 100 * (series_conductance(y * gap_ratio(y)) / full - 1)
    print(f"{t:.2f} {y:8.4f} {full:.4e} "
          f"{leading_conductance(y) / full:.4f} {effect:.3f}")
print("NEGLECTED EFFECTS AT THE MAIN TEMPERATURE")
print(f"thermal reduction of gap = {100 * reduction:.4f} %")
print(f"Dynes: added G/GN = {broadening_excess:.3e}, "
      f"{100 * broadening_excess / g:.2f} % of G(0)")
print(f"channels = {channels:.3e}; mean transmission = {transmission:.3e}")
print(f"ballistic Andreev G/GN for equal channels = {ballistic_andreev:.3e}")
print(f"diffusive Andreev upper estimate G/GN = {diffusive_andreev:.1e}, "
      f"{100 * diffusive_andreev / g:.2f} % of G(0)")
print(f"finite-bias increase = {100 * (bias_factor - 1):.2f} %")
print(f"charging energy = {charging_uev:.3f} ueV; "
      f"over kT = {charging_uev / (k_mev * temperature * 1e3):.4f}")
print(f"transmission change over one gap (exponent only) = {100 * transmission_change:.3f} %")
print(f"effect of gap 1 % larger = {100 * gap_error:.2f} %")
print(f"effect of temperature 1 mK higher = {100 * t_error:.2f} %")
print(f"floor G/GN with upper Andreev estimate = {floor:.1e}")
print(f"activated conductance equals this floor at {t_cross:.4f} K")
print("verified")
```

Printed output:

```
TESTS OF THE LAW
x=   5: state sum/leading law = 1.061167
x=  10: state sum/leading law = 1.036353
x=  20: state sum/leading law = 1.018469
x=  40: state sum/leading law = 1.009303
edge exponent p=0.00: prefactor power = 0.0000
edge exponent p=0.25: prefactor power = 0.2500
edge exponent p=0.50: prefactor power = 0.5000
INPUTS (rough typical values)
gap = 0.20 meV; temperature = 0.30 K
normal resistance = 2000 ohm; area = 1.0 um2
Dynes Gamma/gap = 1.0e-04; Cu sheet resistance = 0.2 ohm
capacitance = 50 fF; bias = 5.0 uV
Fermi wavenumber = 13.6 1/nm
barrier height = 2.0 eV; thickness = 1.0 nm
MAIN EXAMPLE
kT = 25.852 ueV; x = 7.7363
exp(-x) = 4.3666e-04; sqrt(2 pi x) = 6.9720
G(0)/GN: full = 3.1847e-03; leading = 3.0444e-03
G(0)/GN with 3/(8x) correction = 3.1920e-03
leading-law error = -4.40 %
full G(0) = 1.5923 uS
zero-bias resistance = 0.6280 Mohm
step-edge G(0)/GN = 8.7295e-04
BCS/step-edge ratio = 3.648
apparent Arrhenius gap = 0.1881 meV
temperature inferred without prefactor = 0.4037 K
TABLE: T(K), x, full G/GN, leading/full, gap-reduction effect(%)
0.20  11.6045 8.0369e-05 0.9695 0.007
0.25   9.2836 7.3747e-04 0.9625 0.067
0.30   7.7363 3.1847e-03 0.9560 0.283
0.40   5.8023 1.9282e-02 0.9459 1.684
0.50   4.6418 5.5298e-02 0.9415 4.863
NEGLECTED EFFECTS AT THE MAIN TEMPERATURE
thermal reduction of gap = 0.0389 %
Dynes: added G/GN = 1.117e-04, 3.51 % of G(0)
channels = 1.472e+07; mean transmission = 4.384e-07
ballistic Andreev G/GN for equal channels = 2.192e-07
diffusive Andreev upper estimate G/GN = 1.0e-04, 3.14 % of G(0)
finite-bias increase = 1.87 %
charging energy = 1.602 ueV; over kT = 0.0620
transmission change over one gap (exponent only) = 0.072 %
effect of gap 1 % larger = -7.02 %
effect of temperature 1 mK higher = 2.45 %
floor G/GN with upper Andreev estimate = 2.0e-04
activated conductance equals this floor at 0.2179 K
verified
```
